# Hall Diffusion of Electrons: Flux Without Density Change: a program that tests the result

```python
"""
Result under test: for a uniform electron diffusion tensor D, the
antisymmetric (Hall) part gives a flux tangent to density contours
and no term in the interior density equation. Reflecting walls and
spatially varying Hall coefficients are exceptions that are tested.

Symbols: flux = -D grad(n); b = unit vector of B, along z;
nu = collision frequency; omega = e B / m; beta = omega / nu;
D_par, D_perp, D_hall = parallel, perpendicular, Hall coefficients.
Electrons have charge -e. Drift across B is absent in the example.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.sparse import diags, kron, csc_matrix
from scipy.sparse.linalg import splu

# ---------- symbolic identities for arbitrary density ----------
x, y, z = sp.symbols("x y z")
coords = (x, y, z)
dens = sp.Function("n")(x, y, z)
grad = sp.Matrix([sp.diff(dens, c) for c in coords])


def divergence(vec):
    return sum(sp.diff(vec[i], coords[i]) for i in range(3))


full = sp.Matrix(3, 3, sp.symbols("d0:9"))
anti = (full - full.T) / 2
sym = (full + full.T) / 2
axial = sp.Matrix([anti[2, 1], anti[0, 2], anti[1, 0]])
hall_flux = -anti * grad
assert sp.expand(grad.dot(hall_flux)) == 0
assert sp.expand(divergence(hall_flux)) == 0
assert sp.expand(divergence(full * grad - sym * grad)) == 0
assert (hall_flux + axial.cross(grad)).expand() == sp.zeros(3, 1)
pot = dens * axial
curl = sp.Matrix([
    sp.diff(pot[2], y) - sp.diff(pot[1], z),
    sp.diff(pot[0], z) - sp.diff(pot[2], x),
    sp.diff(pot[1], x) - sp.diff(pot[0], y)])
assert (hall_flux - curl).expand() == sp.zeros(3, 1)

# Varying Hall coefficient: advection at b cross grad(D_hall)
coef = sp.Function("h")(x, y, z)
b_sym = sp.Matrix([0, 0, 1])
grad_coef = sp.Matrix([sp.diff(coef, c) for c in coords])
rate = divergence(coef * b_sym.cross(grad))
advect = -b_sym.cross(grad_coef).dot(grad)
assert sp.expand(rate - advect) == 0

# ---------- example inputs, rough where labelled in output ----------
e, m = const.e, const.m_e
pressure_mtorr, gas_temp = 100.0, 300.0
field_gauss, temp_ev = 30.0, 2.0
k_mom = 7e-14          # m3/s, rough for argon
sigma_cm, time_us = 2.0, 2.0
peak_cm3 = 1e3
chamber_cm = 30.0
gas = pressure_mtorr * 1e-3 * const.torr / (const.k * gas_temp)
nu = gas * k_mom
omega = e * field_gauss * 1e-4 / m
beta = omega / nu
v2 = e * temp_ev / m   # one-component thermal speed squared
b_cross = np.array([[0., -1., 0.], [1., 0., 0.], [0., 0., 0.]])


def tensor(cyclotron):
    """Invert the electron momentum balance."""
    return v2 * np.linalg.inv(nu * np.eye(3) - cyclotron * b_cross)


D = tensor(omega)
D_par = v2 / nu
D_perp = D_par / (1 + beta**2)
D_hall = beta * D_perp
formula = np.diag([D_perp, D_perp, D_par]) + D_hall * b_cross
assert np.allclose(D, formula, rtol=1e-11, atol=1e-9)

# ---------- particle simulation, units 1/nu and thermal speed ----------
rng = np.random.default_rng(7)
count = 400000
pos = np.zeros((2, count))
vel = rng.normal(size=(2, count))
left = np.full(count, 12.0)
while True:
    flight = np.minimum(rng.exponential(size=count), left)
    c, s = np.cos(beta * flight), np.sin(beta * flight)
    vx, vy = vel
    pos[0] += (s * vx - (1 - c) * vy) / beta
    pos[1] += ((1 - c) * vx + s * vy) / beta
    vel = np.array([c * vx - s * vy, s * vx + c * vy])
    left -= flight
    hit = left > 0
    if not hit.any():
        break
    vel[:, hit] = rng.normal(size=(2, hit.sum()))


def mean_error(sample):
    return sample.mean(), sample.std() / np.sqrt(count)


swirl, swirl_err = mean_error(pos[0] * vel[1] - pos[1] * vel[0])
spread, spread_err = mean_error(pos[0] * vel[0] + pos[1] * vel[1])
cross, cross_err = mean_error(pos[0] * pos[1])
assert abs(swirl - 2 * D_hall / D_par) < 5 * swirl_err
assert abs(spread - 2 * D_perp / D_par) < 5 * spread_err
assert abs(cross) < 5 * cross_err
assert swirl > 20 * swirl_err

# ---------- count balance in an off-centre circle; cm and us ----------
to_cm_us = 1e4 * 1e-6
dp, dh = D_perp * to_cm_us, D_hall * to_cm_us
D2 = D[:2, :2] * to_cm_us
D2_anti = (D2 - D2.T) / 2


def gaussian(px, py, t):
    var = sigma_cm**2 + 2 * dp * t
    amp = peak_cm3 * sigma_cm**2 / var
    return amp * np.exp(-(px**2 + py**2) / (2 * var)), var


angle = np.arange(256) * 2 * np.pi / 256
normal = np.array([np.cos(angle), np.sin(angle)])
radius, cx, cy = 2.0, 3.0, 1.0
node, weight = np.polynomial.legendre.leggauss(40)
rad = radius * (node + 1) / 2
rad_w = radius * weight / 2


def inside(t):
    px = cx + rad[:, None] * normal[0]
    py = cy + rad[:, None] * normal[1]
    val = gaussian(px, py, t)[0].mean(axis=1)
    return 2 * np.pi * np.sum(rad_w * rad * val)


t_test, dt = 0.5, 1e-3
count_rate = (inside(t_test + dt) - inside(t_test - dt)) / (2 * dt)
ring = np.array([[cx], [cy]]) + radius * normal
val, var = gaussian(ring[0], ring[1], t_test)
ring_grad = -ring * val / var
arc = 2 * np.pi * radius / len(angle)
outflow = arc * np.sum(normal * (-D2 @ ring_grad))
hall_local = np.sum(normal * (-D2_anti @ ring_grad), axis=0)
hall_net = arc * hall_local.sum()
hall_one_way = arc * np.abs(hall_local).sum() / 2
assert abs(count_rate + outflow) < 1e-5 * abs(outflow)
assert abs(hall_net) < 1e-10 * hall_one_way
assert hall_one_way > 0.1 * abs(outflow)

# Flux at radius sigma on the x axis, initial column
n_sigma, var0 = gaussian(sigma_cm, 0.0, 0.0)
flux_r, flux_phi = -D2 @ np.array([-sigma_cm * n_sigma / var0, 0.])
assert np.isclose(flux_phi / flux_r, beta, rtol=1e-10)

# ---------- finite elements with absorbing or reflecting walls ----------
step = 0.5
gx = np.arange(-36, 20 + step / 2, step)
gy = np.arange(0, 22 + step / 2, step)


def line_matrices(size):
    """Mass, stiffness, and integral of phi_i' phi_j."""
    md = np.full(size, 2 * step / 3)
    kd = np.full(size, 2 / step)
    md[[0, -1]] /= 2
    kd[[0, -1]] /= 2
    cd = np.zeros(size)
    cd[0], cd[-1] = -0.5, 0.5
    off = np.ones(size - 1)
    where = [-1, 0, 1]
    mass = diags([off * step / 6, md, off * step / 6], where)
    stiff = diags([-off / step, kd, -off / step], where)
    mixed = diags([off / 2, cd, -off / 2], where)
    return mass, stiff, mixed


mx, kx, qx = line_matrices(len(gx))
my, ky, qy = line_matrices(len(gy))
mass = csc_matrix(kron(mx, my))
stiff_sym = csc_matrix(dp * (kron(kx, my) + kron(mx, ky)))
stiff_hall = csc_matrix(dh * (kron(qx.T, qy) - kron(qx, qy.T)))
X, Y = np.meshgrid(gx, gy, indexing="ij")
edge = ((X == gx[0]) | (X == gx[-1]) | (Y == gy[0]) | (Y == gy[-1]))
interior = np.flatnonzero(~edge.ravel())


def evolve(start, absorbing, with_hall):
    stiff = stiff_sym + (stiff_hall if with_hall else 0 * stiff_hall)
    keep = interior if absorbing else np.arange(start.size)
    mk = mass[keep][:, keep]
    kk = stiff[keep][:, keep]
    steps = 200
    tau = time_us / steps
    solver = splu(csc_matrix(mk + tau * kk / 2))
    right = mk - tau * kk / 2
    state = start.ravel()[keep].copy()
    for _ in range(steps):
        state = solver.solve(right @ state)
    out = np.zeros(start.size)
    out[keep] = state
    return out


def total(state, factor=1.0):
    return np.sum((mass @ state) * np.ravel(factor * np.ones_like(X)))


height = 4.0
cloud = np.exp(-(X**2 + (Y - height)**2) / (2 * sigma_cm**2))
absorb_on = evolve(cloud, True, True)
absorb_off = evolve(cloud, True, False)
reflect_on = evolve(cloud, False, True)
reflect_off = evolve(cloud, False, False)
absorb_change = np.abs(absorb_on - absorb_off).max() / absorb_off.max()
reflect_change = (np.abs(reflect_on - reflect_off).max()
                  / reflect_off.max())
survival = total(absorb_on) / total(cloud.ravel())
assert absorb_change < 1e-10
assert reflect_change > 0.05

half_cloud = np.exp(-(X**2 + Y**2) / (2 * sigma_cm**2))
slid = evolve(half_cloud, False, True)
slide_num = total(slid, X) / total(slid)
height_num = total(slid, Y) / total(slid)
width = np.sqrt(sigma_cm**2 + 2 * dp * time_us)
slide_formula = -beta * np.sqrt(2 / np.pi) * (width - sigma_cm)
height_formula = np.sqrt(2 / np.pi) * width
assert abs(slide_num / slide_formula - 1) < 0.01
assert abs(height_num / height_formula - 1) < 0.01
assert abs(total(slid) / total(half_cloud.ravel()) - 1) < 1e-9

# ---------- sizes of neglected effects ----------


def maxwell(func, low=0.0):
    def integrand(u):
        return 2 / np.sqrt(np.pi) * np.sqrt(u) * np.exp(-u) * func(u)
    return quad(integrand, low, low + 50, epsabs=0, epsrel=1e-9,
                limit=200)[0]


def energy_average(power):
    """Coefficients when nu varies as energy**power, same mean nu."""
    norm = maxwell(lambda u: u**power)

    def freq(u):
        return nu * u**power / norm
    perp = maxwell(lambda u: 2 * u / 3 * v2 * freq(u)
                   / (freq(u)**2 + omega**2))
    hall = maxwell(lambda u: 2 * u / 3 * v2 * omega
                   / (freq(u)**2 + omega**2))
    return perp, hall


assert np.allclose(energy_average(0), [D_perp, D_hall], rtol=1e-6)
perp_var, hall_var = energy_average(1.5)


def inelastic_rate(threshold, area):
    """Rate for cross section area*(energy/threshold - 1)."""
    start = threshold / temp_ev
    return gas * maxwell(lambda u: area * (u / start - 1)
                         * np.sqrt(2 * e * temp_ev * u / m), start)


ion_ev, exc_ev = 15.8, 11.5
ion_area, exc_area = 2e-20, 1e-20
ion_rate = inelastic_rate(ion_ev, ion_area)
exc_rate = inelastic_rate(exc_ev, exc_area)
loss_ev_s = ion_rate * ion_ev + exc_rate * exc_ev
heat_field = np.sqrt(loss_ev_s * m * nu / e)
drift = e * heat_field / (m * nu)
t_s, sigma_m = time_us * 1e-6, sigma_cm * 1e-2
orbit_m = np.sqrt(v2 / (nu**2 + omega**2))
debye_m = np.sqrt(const.epsilon_0 * temp_ev / (e * peak_cm3 * 1e6))
b_slope = 1.0          # relative change of B per metre
eps = 1e-4
hall_slope = (tensor(omega * (1 + eps))[1, 0]
              - tensor(omega * (1 - eps))[1, 0]) / (2 * eps)
hall_speed = abs(hall_slope) * b_slope
end_time = (chamber_cm * 1e-2 / np.pi)**2 / D_par


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("gas pressure", pressure_mtorr, "mTorr")
show("gas temperature", gas_temp, "K")
show("magnetic field", field_gauss, "G")
show("electron temperature", temp_ev, "eV")
show("momentum rate constant (rough)", k_mom * 1e6, "cm3/s")
show("initial width sigma0", sigma_cm, "cm")
show("initial peak density", peak_cm3, "cm^-3")
show("elapsed time", time_us, "us")
show("gas density", gas * 1e-6, "cm^-3")
show("collision frequency", nu, "s^-1")
show("cyclotron angular frequency", omega, "rad/s")
show("Hall parameter beta", beta)
show("D parallel", D_par * 1e4, "cm2/s")
show("D perpendicular", D_perp * 1e4, "cm2/s")
show("D Hall", D_hall * 1e4, "cm2/s")
scale = D_par * 1e4 / 2
show("simulated D perpendicular", spread * scale, "cm2/s")
show("its standard error", spread_err * scale, "cm2/s", 2)
show("simulated D Hall", swirl * scale, "cm2/s")
show("its standard error", swirl_err * scale, "cm2/s", 2)
show("density at r=sigma0, t=0", n_sigma, "cm^-3")
show("radial flux there", flux_r * 1e6, "cm^-2 s^-1")
show("contour flux there", flux_phi * 1e6, "cm^-2 s^-1")
show("free width after elapsed time", width, "cm")
print(f"test circle: centre ({cx:g}, {cy:g}) cm, radius {radius:g} cm")
show("circle test time", t_test, "us")
show("count rate in circle", count_rate, "cm^-1 us^-1", 6)
show("full outflow from circle", outflow, "cm^-1 us^-1", 6)
show("one-way Hall crossing", hall_one_way, "cm^-1 us^-1")
show("net Hall / one-way crossing", hall_net / hall_one_way, "", 2)
show("cloud height in wall comparison", height, "cm")
show("absorbing-wall survival fraction", survival)
show("Hall change/peak, absorbing walls", absorb_change, "", 2)
show("Hall change/peak, reflecting walls", reflect_change, "", 3)
show("wall slide, finite elements", slide_num, "cm")
show("wall slide, formula", slide_formula, "cm")
show("D perp, nu ~ energy^1.5", perp_var * 1e4, "cm2/s")
show("D Hall, nu ~ energy^1.5", hall_var * 1e4, "cm2/s")
show("orbit-size correction (l/sigma0)^2",
     (orbit_m / sigma_m)**2, "", 2)
show("space charge (sigma0/Debye)^2", (sigma_m / debye_m)**2, "", 2)
show("assumed B variation", b_slope, "percent per cm")
show("resulting Hall advection speed", hall_speed * 100, "cm/s", 3)
show("its displacement in elapsed time", hall_speed * t_s * 100,
     "cm", 2)
show("ionization exponent if Maxwell tail were refilled (rough)", ion_rate * t_s, "", 2)
show("excitations per electron if tail were refilled (rough)", exc_rate * t_s, "", 2)
show("field along B to balance refilled-tail losses (rough)", heat_field / 100, "V/cm", 2)
show("(drift/thermal speed)^2 in that case (rough)", drift**2 / v2, "", 2)
show("chamber length along B", chamber_cm, "cm")
show("slowest-mode end-loss time, constant nu", end_time * 1e6, "us", 3)
show("slowest-mode end-loss exponent, constant nu", t_s / end_time, "", 2)
print("all assertions hold")
```

Printed output:

```
gas pressure: 100 mTorr
gas temperature: 300 K
magnetic field: 30 G
electron temperature: 2 eV
momentum rate constant (rough): 7e-08 cm3/s
initial width sigma0: 2 cm
initial peak density: 1000 cm^-3
elapsed time: 2 us
gas density: 3.219e+15 cm^-3
collision frequency: 2.253e+08 s^-1
cyclotron angular frequency: 5.276e+08 rad/s
Hall parameter beta: 2.342
D parallel: 1.561e+07 cm2/s
D perpendicular: 2.408e+06 cm2/s
D Hall: 5.638e+06 cm2/s
simulated D perpendicular: 2.397e+06 cm2/s
its standard error: 3.5e+04 cm2/s
simulated D Hall: 5.611e+06 cm2/s
its standard error: 3.6e+04 cm2/s
density at r=sigma0, t=0: 606.5 cm^-3
radial flux there: 7.302e+08 cm^-2 s^-1
contour flux there: 1.71e+09 cm^-2 s^-1
free width after elapsed time: 3.692 cm
test circle: centre (3, 1) cm, radius 2 cm
circle test time: 0.5 us
count rate in circle: -750.429 cm^-1 us^-1
full outflow from circle: 750.429 cm^-1 us^-1
one-way Hall crossing: 2728 cm^-1 us^-1
net Hall / one-way crossing: 1.3e-16
cloud height in wall comparison: 4 cm
absorbing-wall survival fraction: 0.7415
Hall change/peak, absorbing walls: 0
Hall change/peak, reflecting walls: 0.543
wall slide, finite elements: -3.156 cm
wall slide, formula: -3.162 cm
D perp, nu ~ energy^1.5: 2.356e+06 cm2/s
D Hall, nu ~ energy^1.5: 4.413e+06 cm2/s
orbit-size correction (l/sigma0)^2: 0.0027
space charge (sigma0/Debye)^2: 0.0036
assumed B variation: 1 percent per cm
resulting Hall advection speed: 3.9e+04 cm/s
its displacement in elapsed time: 0.078 cm
ionization exponent if Maxwell tail were refilled (rough): 0.057
excitations per electron if tail were refilled (rough): 0.26
field along B to balance refilled-tail losses (rough): 0.5 V/cm
(drift/thermal speed)^2 in that case (rough): 0.0043
chamber length along B: 30 cm
slowest-mode end-loss time, constant nu: 5.84 us
slowest-mode end-loss exponent, constant nu: 0.34
all assertions hold
```
